# Walk-on-spheres drain coupling in a charge-free rectangular transistor channel

## What symmetry fixes

Consider a two-dimensional channel $0<x<L$, $0<y<H$ of uniform permittivity and without charge. The source is the edge $x=0$, the drain $x=L$, and the gates $y=0$ and $y=H$. Each edge is held at its own potential. The drain coupling at a point is the change of its potential per unit change of drain voltage, with the other voltages fixed.

Coupling is a ratio of voltages, so it has no dimension. Laplace's equation contains no length, and a uniform permittivity cancels from it. At the centre the coupling can therefore depend on one ratio alone:

$$p=F(L/H).$$

Reflection in $x=L/2$ exchanges source and drain, so both have coupling $p$ at the centre. Turning the rectangle through a right angle exchanges contacts and gates, so each gate has coupling $F(H/L)$. Raising all four edges by 1 V raises the interior by 1 V, hence

$$2F(L/H)+2F(H/L)=1 .$$

For a square this gives $p=1/4$, a value that any implementation should reproduce. The function $F$ remains to be found, by sampling and then by a series.

## Coupling as a hitting probability

By linearity the potential is $\phi=\sum_i V_iu_i$, where $u_i$ satisfies Laplace's equation, equals 1 on edge $i$ and vanishes on the other three. The drain coupling is $u\equiv u_{\rm drain}$. Fixed charge would add to $\phi$ a term independent of $V_D$ and leave $u$ unchanged; mobile charge, which responds to $\phi$, would change it.

Let $m(r)$ be the average of $u$ over a circle of radius $r$ inside the channel. Differentiation and the divergence theorem give

$$\frac{dm}{dr}=\frac1{2\pi}\int_0^{2\pi}\frac{\partial u}{\partial r}\,d\theta
=\frac1{2\pi r}\int_{\rm disc}\nabla^2u\,dA=0 .$$

Since $m(0)$ is the value at the centre of the circle, the average on every such circle equals that value.

Brownian motion has no preferred direction, so from the centre of a circle it first reaches the circumference at a uniformly distributed point. Jumping to such a point reproduces the motion seen at successive exits, without following the path between them. If $X_k$ is the position after $k$ jumps,

$$E[u(X_{k+1})\mid X_k]=u(X_k),\qquad E[u(X_{\rm stop})]=u(X_0). \tag{1}$$

The second relation follows by repeated averaging, because $u$ lies between 0 and 1 and the walk stops after finitely many jumps with probability one, as shown below. As the stopping points approach the edges, $u(X_{\rm stop})$ tends to 1 at the drain and 0 elsewhere. Corners are hit with probability zero. Thus $u(X_0)$ is the probability that the motion first leaves through the drain.

## The scheme

The largest permitted circle has a radius equal to the distance to the nearest edge. A walk stops inside a thin shell of thickness $\varepsilon$ along the boundary.

```
input L, H, start (x0,y0), shell eps, number of walks N
D = 0;  S = 0
repeat N times:
    x = x0;  y = y0
    loop:
        r = min(x, L-x, y, H-y)
        if r <= eps: leave loop
        theta = uniform random angle in [0, 2 pi)
        x = x + r cos(theta);  y = y + r sin(theta)
    if nearest edge is the drain:  D = D + 1
    if nearest edge is the source: S = S + 1
output D/N                      (any starting point)
output (D+S)/(2N)               (only if x0 = L/2)
```

Walks are independent, so they can be advanced together as arrays, with stopped walks removed after each jump.

## Statistical error

Let $1_D$ and $1_S$ be 1 for a drain or source hit and 0 otherwise. With negligible shell bias, $1_D$ has mean $p$ and variance $p-p^2$. The drain-only estimate therefore has standard error

$$\sigma_D=\sqrt{p(1-p)/N}.$$

At the centre $Z=(1_D+1_S)/2$ also has mean $p$. The two hits exclude each other, so $1_D1_S=0$ and $Z^2=(1_D+1_S)/4$, whose mean is $p/2$. Hence

$$\mathrm{Var}\,Z=\frac p2-p^2=\frac{p(1-2p)}2,\qquad
\sigma_Z=\sqrt{\frac{p(1-2p)}{2N}} .$$

The variance falls by the factor $2(1-p)/(1-2p)$ at no extra cost. Setting $\sigma_Z=\delta p$ gives the number of walks for a relative error $\delta$:

$$N=\frac{1-2p}{2p\,\delta^2}. \tag{2}$$

## Bias from the shell

The walk scores $1_D$ where equation (1) calls for $u(X_{\rm stop})$. The bias is therefore

$$b=E[1_D-u(X_{\rm stop})].$$

To bound it, consider a quarter-plane and a point at distance $d$ from one edge and $s$ from the other. Its polar angle from the first edge is $\arctan(d/s)$. The polar angle is harmonic, so the probability of hitting the second edge first is $(2/\pi)\arctan(d/s)$. Between parallel lines a distance $L$ apart, the probability of reaching the far line first is linear in position, $d/L$. These results bound the error at each stopped point:

- Nearest edge a gate, at distance $d$: $u\le(2/\pi)\arctan[d/(L-x)]$.
- Nearest edge the source: $u\le d/L$.
- Nearest edge the drain: $1-u\le(2/\pi)[\arctan(d/y)+\arctan(d/(H-y))]+d/L$.

The last bound adds the probabilities of reaching each of the other three edge lines before the drain line.

Away from the drain's corners these errors are of order $\varepsilon$. At distance $s$ from such a corner they are of order $\varepsilon/s$, which is not small when $s\sim\varepsilon$, because the boundary potential jumps there. The corner is rarely visited, however. The density of boundary hits is proportional to the normal derivative of the Green function, which vanishes on both edges and so behaves as the product of the distances to them. The density is thus proportional to $s$, and the chance of hitting within $s$ of the corner to $s^2$.

The same law bounds the stopped points. From a point within $s\ge\varepsilon$ of the corner, a continued path hits the boundary within $2s$ of it with at least some fixed probability, independent of $s$ by scaling. The chance of stopping within $s$ is therefore at most a constant times $s^2$. Divide the neighbourhood into rings $2^j\varepsilon<s<2^{j+1}\varepsilon$. Each contributes at most a constant times

$$2^{-j}\,(2^{j}\varepsilon)^2/H^2=2^j\varepsilon^2/H^2 .$$

The sum is dominated by the outermost ring, where $2^j\varepsilon\sim H$, and is of order $\varepsilon/H$. The innermost region $s<\varepsilon$ adds a term of order $\varepsilon^2/H^2$. At fixed aspect ratio, the total bias is of order $\varepsilon/H$ despite the jumps.

## Cost

Let $d$ be the distance to the nearest edge. After a jump the distance to that same edge is $d(1+\cos\theta)$, with $\theta$ measured from the inward normal. Another edge may be closer, so

$$d'\le d(1+\cos\theta). \tag{3}$$

With probability $1/3$, $\cos\theta\le-1/2$ and $d$ is at least halved. A sufficiently long run of such jumps reaches the shell from anywhere, and it eventually occurs. Every walk therefore stops with probability one.

For the mean rate, let $I$ be the average of $\ln\cos\varphi$ over $0<\varphi<\pi/2$; the average of $\ln\sin\varphi$ is the same. Adding them and using $\sin\varphi\cos\varphi=\tfrac12\sin2\varphi$ gives $2I=I-\ln2$, so $I=-\ln2$. Since $1+\cos\theta=2\cos^2(\theta/2)$,

$$\langle\ln(1+\cos\theta)\rangle=\ln2+2I=-\ln2 .$$

On average $\ln d$ falls by at least $\ln2$ per jump. Close to a flat edge, (3) is an equality. The distribution of $d/\varepsilon$ at stopping then tends to a fixed form, so its contribution cancels when two thin shells are compared:

$$K(\varepsilon_2)-K(\varepsilon_1)\simeq\frac{\ln(\varepsilon_1/\varepsilon_2)}{\ln2}, \tag{4}$$

where $K$ is the mean number of jumps. A tenfold thinner shell costs about 3.3 more. For a target absolute error $\delta$ at fixed geometry, $N\sim\delta^{-2}$ and $\varepsilon\sim\delta H$, so the work grows as $\delta^{-2}\ln(1/\delta)$. Memory is needed only for the walks advanced together.

## The Fourier reference

Products $\sin(n\pi y/H)\sinh(n\pi x/H)$ satisfy Laplace's equation and vanish on the source and gates. At the drain their sum must equal 1. The sine coefficient of 1 is

$$\frac2H\int_0^H\sin\frac{n\pi y}{H}\,dy=\frac{2[1-(-1)^n]}{n\pi},$$

which is $4/(n\pi)$ for odd $n$ and zero for even $n$. Therefore

$$u(x,y)=\sum_{n\ \rm odd}\frac4{n\pi}\sin\frac{n\pi y}{H}\,
\frac{\sinh(n\pi x/H)}{\sinh(n\pi L/H)} .$$

At the centre put $a=n\pi L/(2H)$ and use $\sinh a/\sinh2a=1/(2\cosh a)$:

$$p=\sum_{n\ \rm odd}\frac{2(-1)^{(n-1)/2}}{n\pi\cosh[n\pi L/(2H)]}. \tag{5}$$

The terms alternate and decrease, so the truncation error is smaller than the first omitted term. For $L\gg H$ the first term gives $p\simeq(4/\pi)e^{-\pi L/(2H)}$: the gates screen the drain exponentially. For $L\ll H$ the hyperbolic cosines tend to 1 and the sum to $(2/\pi)(\pi/4)=1/2$: the gates drop out and the contacts share the control equally.

Close to the drain the series converges slowly. To evaluate $u$ at stopped points, write $\alpha=n\pi/H$ and expand the denominator:

$$\frac{\sinh\alpha x}{\sinh\alpha L}=\sum_{k=0}^{\infty}
\left[e^{-\alpha(L-x+2kL)}-e^{-\alpha(L+x+2kL)}\right].$$

The sum over $n$ can now be done. With $z=e^{-\pi(\ell-iy)/H}$, $\sum_{n\,\rm odd}z^n/n=\tfrac12\ln[(1+z)/(1-z)]$, whose imaginary part is $\tfrac12\arctan[2\,\mathrm{Im}\,z/(1-|z|^2)]$. Hence

$$f(\ell)=\sum_{n\ \rm odd}\frac4{n\pi}\sin\frac{n\pi y}{H}\,e^{-n\pi \ell/H}
=\frac2\pi\arctan\frac{\sin(\pi y/H)}{\sinh(\pi \ell/H)},$$

$$u=\sum_{k\ge0}\left[f(L-x+2kL)-f(L+x+2kL)\right].$$

Three values of $k$ suffice for the geometry below. By (1), scoring this $u$ instead of $1_D$ would remove the shell bias, but it requires the answer in advance. Here it serves to measure the bias.

## A 20 nm double-gate channel

Take $L=20$ nm, a silicon film of $t=6$ nm and an oxide of $t_{\rm ox}=1$ nm on each side, with relative permittivities 11.7 and 3.9. To obtain a uniform rectangle, replace each oxide by silicon of equal capacitance per area, of thickness $1\times11.7/3.9=3$ nm. Then $H=6+2\times3=12$ nm.

The first three terms of (5) give

$$p=0.0923900-0.0001648+0.0000005\simeq0.09223 .$$

The centre moves by 92.2 mV per drain volt, and both gates together have coupling $1-2p=0.8155$. A five-point finite-difference solution gives 0.09242 on a 0.5 nm mesh and 0.09227 on a 0.25 nm mesh. Its error falls by a factor 3.99, as expected for second order.

One million walks with $\varepsilon=0.001$ nm ended 93,164 times at the drain, 92,080 times at the source and 814,756 times at a gate. The estimates are

$$\frac DN=0.09316\pm0.00029,\qquad \frac{D+S}{2N}=0.09262\pm0.00019 ,$$

with standard errors computed from the series value of $p$. The scatter among 100 batches gives 0.00018 for the second.

The symmetrized result lies 2.0 standard errors above the series. The drain count alone lies 3.2 above, a deviation expected in roughly one run in a thousand. Shell bias cannot explain it: the mean of $|1_D-u(X_{\rm stop})|$ in this run is $2.2\times10^{-5}$, while the deviation is $9.4\times10^{-4}$. Since (1) leaves no other bias in ideal arithmetic, I read it as a sampling fluctuation. Three further runs of one million walks each, with different random seeds, support this: their drain counts lie 1.3 standard errors below the series, 0.3 above and 0.3 above. Two runs of 200,000 walks test another starting point and another shape. From $(14,4)$ nm the walk gives 0.2290 and the series 0.2290, and from the centre of a square the walk gives 0.2483 against $1/4$, 1.7 standard errors low.

Equation (2) asks for about 44,000 walks for a 1% standard error, and symmetrization reduces the variance by a factor of 2.23. The mean number of jumps was 12.8. Separate runs with shells of 0.01 and 0.0001 nm needed 9.47 and 16.14, an increase of 6.7 against the 6.6 predicted by (4).

Thicker shells make the bias visible. The mean of $|1_D-u(X_{\rm stop})|$ is $2.18\times10^{-3}$ for 0.1 nm and $1.09\times10^{-3}$ for 0.05 nm, so it is linear in $\varepsilon$. The signed bias at 0.1 nm is $-5.4\times10^{-4}$. It is negative because the small positive $u$ discarded at gates and source outweighs the deficit $1-u$ ignored at the drain.

## The centre is not the barrier top

Let the gates define zero potential, with the source at $V_s=0.40$ V and the drain at $V_s+V_D$. On the midline

$$\phi(x)=V_su(L-x)+(V_s+V_D)u(x).$$

Electrons have their highest energy where $\phi$ is least, at $x_m$. Differentiating the minimum gives

$$\frac{d\phi_{\min}}{dV_D}=u(x_m)+\phi'(x_m)\frac{dx_m}{dV_D}=u(x_m),$$

because $\phi'(x_m)=0$. The relevant coupling is thus the one at the barrier top, which moves. Keeping the first Fourier term and only the growing exponentials, $\phi'=0$ becomes $V_se^{\pi(L-x)/H}=(V_s+V_D)e^{\pi x/H}$, so

$$x_m\simeq\frac L2-\frac H{2\pi}\ln\left(1+\frac{V_D}{V_s}\right).$$

For $V_D=0.60$ V this gives 8.25 nm; numerical minimization of the full potential gives 8.21 nm. The coupling there is 57 mV/V. Between drain biases of 0.05 and 0.60 V, $\phi_{\min}$ rises from 0.0783 to 0.1163 V, an average of $0.0380/0.55=0.069$ V/V. The centre value of 92 mV/V therefore overstates the barrier lowering in this model.

## How far the rectangle represents a transistor

The dimensions are roughly those of advanced silicon double-gate and fin transistors. Of the assumptions whose effect on the centre coupling is estimated here, two matter most, by similar amounts: sharp contacts, and the replacement of the oxide by silicon, which fixes both the permittivity and the potential on the oxide ends. In the true layers, the lowest even mode varies as $\cos ky$ in the film, with $y$ now measured from its middle, and as a sine vanishing at the gate in the oxide. Continuity of potential and normal displacement gives

$$11.7\,\tan(kt/2)\tan(kt_{\rm ox})=3.9,$$

so $k=0.284$ nm$^{-1}$ instead of $\pi/H=0.262$ nm$^{-1}$. A finite-difference solution with explicit oxides, and a potential falling linearly across their ends, gives a centre coupling of 0.0656, 29% below the rectangle. Refining the mesh from 0.25 to 0.125 nm moves it by $-8\times10^{-5}$, towards a converged 0.06555; holding the oxide ends at gate potential gives 0.0638 when converged. The drop is not due to permittivity alone, because the rectangle holds its whole 12 nm edge at the drain voltage. The uniform rectangle itself gives 0.083 with a linear fall across its 3 nm end strips and 0.065 with those strips at gate potential. The figure is also specific to 1 nm of SiO$_2$. At equal capacitance and with linear ends, 0.6 nm of SiO$_2$ under 2.26 nm of permittivity 22 gives 0.074, and a single 5.64 nm layer of permittivity 22 gives 0.129, above the rectangle; with the ends at gate potential both give 0.063 to 0.064.

Real contacts are not sharp equipotentials either. At 0.60 V drain bias, which is used in the rest of this section, the midline field at the drain is 1.65 MV/cm. Terminating it in a drain doped to $10^{20}$ cm$^{-3}$ depletes $\epsilon F/(qN_D)=1.1$ nm, where $F$ is the field and $N_D$ the doping. Moving the drain edge outward by this amount lowers the coupling at the original centre, $x=10$ nm, to 0.070, 24% below the rectangle. This uses the midline field only, and the field grows towards the gates; a self-consistent Poisson solution with both contacts doped to this level and the gates ending at $x=0$ and $x=L$ gives about 0.064. Electrons spilling from the contacts act the other way, but the field confines them: at the drain their density decays over about $kT/(qF)=0.16$ nm, much less than the Debye length of 0.77 nm at the band density of states $2.8\times10^{19}$ cm$^{-3}$. Removing a full Debye length from each end would give 0.112, which greatly overstates the effect at this bias. These are estimates of size, not corrections to be added.

Other effects are smaller here:

- **Mobile charge.** With the source Fermi level at its band edge, the 0.284 eV barrier leaves $4.8\times10^{14}$ electrons per cm$^3$ at its top. Spread uniformly through the film, they would shift the mid-film potential by 10 µV, far below $kT/q=25.9$ mV. In a source doped to $10^{20}$ cm$^{-3}$ the Fermi level lies about 64 meV above the band edge; density and shift are then about twelve times larger, and the shift is still negligible. The charge-free assumption fails when the gate lowers the barrier enough to turn the transistor on.
- **Confinement.** Averaging $u$ at mid-channel over the lowest hard-wall film state, with weight proportional to $\cos^2$, gives 0.0886, 4% below the centre value.
- **Interband processes.** All potentials lie within 1.0 V, since a harmonic function takes its extremes on the boundary. This is below the silicon gap of about 1.12 V, so carriers starting at a band edge lack the energy for band-to-band tunnelling or impact ionization, despite the high field. The oxide is less safe: 1.0 V across 1 nm at the drain end is about 10 MV/cm, near the breakdown field of SiO$_2$, and a layer this thin leaks by direct tunnelling.

Tunnelling leaves the electrostatic coupling alone but changes the current. For a parabolic barrier top with $\hbar\omega=56$ meV (transport mass 0.19 electron masses), averaging the transmission $[1+e^{-2\pi E/\hbar\omega}]^{-1}$ over a Boltzmann distribution multiplies the thermal current by $g/\sin g\approx1.2$, where $g=\hbar\omega/(2kT)$; the formula holds for $g<\pi$, here above about 100 K. Temperature also enters the current: if the centre controlled it thermally, the gate swing $\ln10\,(kT/q)/(1-2p)$ would be 73 mV per decade at 300 K and 88 at 360 K.

## Stability and failure modes

Each jump stays within the channel, so there is no time step and no stability limit. Rounding may place a point slightly outside; the test `r <= eps` then stops it, because `r` is negative there. Other failures have definite causes:

- **Long channels.** By (2), $N$ grows as $1/p$, hence as $e^{\pi L/(2H)}$ at fixed relative error. The series, by contrast, then needs one term.
- **Starts off the line $x=L/2$.** Source and drain probabilities differ, so $(D+S)/(2N)$ estimates the wrong quantity.
- **Permittivity steps.** The circle average fails when a circle crosses an interface. Explicit oxides need a special rule there or another solver.
- **Responsive charge.** Laplace's equation no longer governs the coupling, and the linearized charge response must be included.
